# Mean First-Passage Time of a Biased Ion from a Reflecting Boundary

## An ion crossing an oxide layer

In a conductive-bridge memory cell, metal cations move through a thin insulator, and the resistance changes when enough of them reach the far electrode. A weak field applied to read the cell also pushes the ions. How long does one ion take to cross, and how does this time grow with thickness? Diffusion suggests the square of the thickness, steady drift the first power. Both can hold for the same ion in the same field, at different distances.

Let the ion sit on sites $n=0,1,\dots,N$ with spacing $a$ along the field. It starts at site 0, behind which lies a wall it cannot enter: site 0 has no backward hop. The walk ends on arrival at site $N$. The time sought is the mean first-passage time $T_N$.

The ion has charge $q>0$ and the field $E$ points from 0 to $N$. Neighbouring sites are separated by a barrier $B$ whose top lies midway between them. At the top the field has lowered the energy by $qEa/2$ for a forward hop and raised it by the same amount for a backward hop. With attempt frequency $\nu$ and thermally activated hops,

$$k_\pm=k_0e^{\pm u/2},\qquad k_0=\nu e^{-B/k_BT},\qquad u=\frac{qEa}{k_BT}.$$

Here $T$ without a subscript is the temperature, and $u$ is the work done by the field in one hop, in units of $k_BT$. The ratio of the rates is $r=k_-/k_+=e^{-u}$. The field is uniform, all barriers are equal, and the ion meets no other ions.

## First derivation: one forward step at a time

Let $\tau_n$ be the mean time to reach site $n+1$ for the first time, starting from $n$. Hops join neighbours only, so the ion must visit every site on its way, and

$$T_N=\sum_{n=0}^{N-1}\tau_n .$$

At the wall only the forward hop exists, so $\tau_0=1/k_+$. At an inner site the mean wait is $1/(k_++k_-)$. The next hop then goes forward, which finishes the task, or backward with probability $k_-/(k_++k_-)$. After a backward hop the ion must first return to $n$, which takes $\tau_{n-1}$ on average, and then begin again:

$$\tau_n=\frac{1}{k_++k_-}+\frac{k_-}{k_++k_-}\,(\tau_{n-1}+\tau_n).$$

These means are finite, because from any site a run of at most $N$ successive forward hops ends the walk, and such a run has a probability bounded above zero. Multiplying by $k_++k_-$ and cancelling $k_-\tau_n$ gives

$$k_+\tau_n=1+k_-\tau_{n-1},\qquad\text{or}\qquad \tau_n=\frac1{k_+}+r\,\tau_{n-1}.$$

Repeated substitution down to $\tau_0=1/k_+$ produces a geometric sum,

$$\tau_n=\frac{1}{k_+}\left(1+r+\dots+r^n\right)=\frac{1-r^{n+1}}{k_+(1-r)}=\frac{1-r^{n+1}}{k_+-k_-}\qquad(u\neq0).$$

Near the wall the forward step is quick, since there is little room to wander back. Farther away, under a forward field, $\tau_n$ rises to the drift value $1/(k_+-k_-)$. Now sum over $n$, using $\sum_{n=0}^{N-1}r^{n+1}=r(1-r^N)/(1-r)$ and $r/(1-r)=k_-/(k_+-k_-)$:

$$\boxed{T_N=\frac{N}{k_+-k_-}-\frac{k_-\left(1-e^{-Nu}\right)}{(k_+-k_-)^2}}$$

Without a field $r=1$, each geometric sum has $n+1$ equal terms, and $\tau_n=(n+1)/k_0$. Therefore

$$T_N=\frac{N(N+1)}{2k_0}\qquad(u=0).$$

## Second derivation: where the ion spends its time

Let $P_n(t)$ be the probability that the ion is at site $n$ at time $t$ and has not yet been absorbed. Then $P_0(0)=1$, and we set $P_N=0$ because nothing returns from the absorbing site. For constant rates,

$$\dot P_0=-k_+P_0+k_-P_1,$$
$$\dot P_n=k_+P_{n-1}+k_-P_{n+1}-(k_++k_-)P_n,\qquad 1\le n\le N-1.$$

The survival probability is $S(t)=\sum_{n=0}^{N-1}P_n(t)$, and the probability density of the arrival time is $-\dot S$. Integration by parts gives

$$T_N=\int_0^\infty t\,(-\dot S)\,dt=\int_0^\infty S\,dt .$$

The boundary term $tS$ vanishes at late times: in each unit of time the ion is absorbed with a probability bounded above zero wherever it stands, so $S$ decays at least exponentially. Define the total mean time spent at site $n$,

$$G_n=\int_0^\infty P_n\,dt,\qquad T_N=\sum_{n=0}^{N-1}G_n,\qquad G_N=0.$$

Define also the net number of crossings from $n$ to $n+1$, averaged over the walk: $I_n=k_+G_n-k_-G_{n+1}$. Integrate the rate equations over all time. On the left, $P_0$ changes from 1 to 0, and every other $P_n$ begins and ends at 0:

$$-1=-I_0,\qquad 0=I_{n-1}-I_n .$$

Thus $I_n=1$ on every link: the ion makes one net crossing of each. This fixes the residence times, starting from the absorbing end:

$$G_{N-1}=\frac1{k_+},\qquad G_n=\frac1{k_+}+r\,G_{n+1},\qquad G_n=\frac{1-r^{N-n}}{k_+-k_-}.$$

As $n$ runs from $0$ to $N-1$, the power $N-n$ runs from $N$ to $1$. The sum therefore contains the same terms as before, in reverse order, and gives the boxed result. For $N=5$ and $u=0.7$, numerical integration of $S$ gives $k_0T_N=5.659953$, and the closed form gives the same digits.

The two routes read the subtracted term differently. In the first, it is time saved near the wall, where retreat is limited. In the second, it is a shortage of occupation near the absorber, from which the ion cannot return. Without a field $G_n=(N-n)/k_0$: the occupation falls linearly from wall to absorber.

## From the square to the first power

Set $x=Nu$, the field's work over the whole path divided by $k_BT$. Since $k_+-k_-=2k_0\sinh(u/2)$,

$$k_0T_N=\frac{N}{2\sinh(u/2)}-\frac{e^{-u/2}(1-e^{-x})}{4\sinh^2(u/2)}.$$

Hold $x$ fixed and let $N$ grow, so that $u=x/N$ becomes small. The first term is $N/u$ up to a correction of order $Nu$. In the second, $e^{-u/2}\simeq1-u/2$ and $4\sinh^2(u/2)\simeq u^2$. Dividing by $N^2$,

$$\frac{k_0T_N}{N^2}=f(x)+\frac{1-e^{-x}}{2xN}+O(N^{-2}),\qquad f(x)=\frac{x-1+e^{-x}}{x^2}.$$

For small $x$, the expansion $e^{-x}=1-x+x^2/2-x^3/6+\dots$ gives $f\simeq\tfrac12-\tfrac x6$. For large $x$, $f\simeq1/x-1/x^2$. Hence

$$T_N\simeq\frac{N^2}{2k_0}\quad(x\ll1),\qquad T_N\simeq\frac{N}{k_0u}\quad(x\gg1),$$

both for $N\gg1$ and $u\ll1$. The two laws are equal when $N=2/u$, that is, at

$$\boxed{N_\times\simeq\frac2u=\frac{2k_BT}{qEa}}$$

The crossover comes where the potential energy has fallen by $2k_BT$. There the true time is $2f(2)=0.568$ of the value given by either law. The change is gradual. At fixed $u$, where $T_N\propto x-1+e^{-x}$, the local exponent is

$$\frac{d\ln T_N}{d\ln N}=\frac{x(1-e^{-x})}{x-1+e^{-x}},$$

which tends to 2 for small $x$ and to 1 for large $x$, and equals $3/2$ at $x=2.149$. The approach to the linear law is slow: the relative shortfall below the drift line is about $1/x$, so 10% accuracy needs $x$ near 10.

On the lattice one can instead equate the full unbiased law $N(N+1)/(2k_0)$ with the drift line $N/[2k_0\sinh(u/2)]$. This gives $N+1=1/\sinh(u/2)$, about one hop less than $2/u$ for weak bias.

### When there is no such crossover

The quadratic range is $1\ll N\ll2/|u|$, so it exists only for a weak field, $|u|\ll1$. A crossover from it to the linear law also needs the field to point forward. The exponent measured by doubling the path, $\log_2(T_{2N}/T_N)$, shows this. For $N=1,2,4,\dots,64$, its largest value is 1.963 at $u=0.001$ but 1.013 at $u=4$.

If the field opposes the motion, $u<0$ and $r>1$. Once $N|u|\gg1$, the term in $r^N=e^{N|u|}$ dominates, and each further hop multiplies the time by a factor that tends to $e^{|u|}$. The ion must climb, and the growth is exponential.

The wall matters as well. Put it $M$ sites behind the start. The first derivation then sums $\tau_n$ from $n=M$ to $M+N-1$. Without a field,

$$T=\frac1{k_0}\sum_{n=M}^{M+N-1}(n+1)=\frac1{k_0}\left[NM+\frac{N(N+1)}2\right],$$

which is nearly linear in $N$ when $M\gg N$ and diverges as the wall recedes. With a forward field, $\tau_n\to1/(k_+-k_-)$ and the time tends to $N/(k_+-k_-)$ for every $N$. At fixed $M$, the quadratic law in $N$ thus needs $N\gg M$. If $M$ grows in proportion to $N$, as for an ion that starts at a fixed fraction of the thickness, the unbiased time remains quadratic, with a larger coefficient.

## A cation in a permeable oxide

Consider a singly charged cation, of the copper kind, in a permeable SiO₂ layer 12 nm thick at 300 K. Rough typical inputs are $a=0.3$ nm, $B=0.8$ eV and $\nu=10^{13}$ s⁻¹, so $N=40$. The wall is a dense SiO₂ liner 10 nm thick, with the rear electrode behind it. The front electrode absorbs the ion. The field is 0.1 MV/cm, or 0.01 V/nm, in both layers.

With $k_BT=0.02585$ eV,

$$k_0=10^{13}\,e^{-0.8/0.02585}\ \text{s}^{-1}=0.364\ \text{s}^{-1},\qquad u=\frac{0.01\times0.3}{0.02585}=0.116 .$$

The rates are $k_+=0.3853$ s⁻¹ and $k_-=0.3431$ s⁻¹, and $Nu=4.64$. The drift term is $40/(0.3853-0.3431)\simeq948$ s, and the subtracted term is 191 s. Hence

$$T_{40}=948-191=757\ \text{s}\simeq12.6\ \text{min}.$$

The unbiased law would give 2255 s. The crossover lies at $2/u=17.2$ hops, or 5.2 nm, so this layer is past it. Since $x$ equals $qV/k_BT$, with $V$ the voltage over the mobile layer, the crossover voltage is $2k_BT/q=51.7$ mV. It does not depend on thickness as long as $N\gg1$ and $u\ll1$. Here $V=0.120$ V.

| $N$ | $T_N$ (s) | Unbiased (s) | Drift line (s) | Exponent, $N$ to $2N$ |
|---|---|---|---|---|
| 5 | 33.7 | 41.3 | 118 | 1.64 |
| 20 | 300 | 578 | 474 | 1.33 |
| 80 | 1703 | 8912 | 1895 | 1.08 |
| 320 | 7388 | 141265 | 7580 | 1.02 |

The exponent never comes near 2 in this example; its largest tabulated value is 1.64. At small $N$ the unbiased law is $N(N+1)$ rather than $N^2$, so even without a field the step from 1 to 2 hops gives $\log_23=1.585$. By the time $N$ is large enough for this to fade, the bias has begun to act. With $2/u=17$ the quadratic window is too narrow to open fully. At the linear end, the gap to the drift line settles at 192.5 s, the constant $k_-/(k_+-k_-)^2$.

With the layer and temperature held fixed, a field of 1 MV/cm gives $u=1.16$ and 88.7 s. At that field there is no quadratic range.

### Beside a real cell

Conductive-bridge cells do use copper or silver ions in oxides a few to some tens of nanometres thick, but the barrier depends strongly on how the oxide was made. An extra 0.1 eV multiplies the time by 48, and 0.06 eV already multiplies it by ten, so 757 s illustrates the chosen barrier and is not an estimate for a given oxide. The liner is a choice made for the model: 0.3 nm from a bare metal, the classical image attraction with permittivity 3.9 is 0.31 eV, about twelve times $k_BT$, and an ion starting there would first have to escape. With the liner in place, image forces from both electrodes, treated classically with permittivity 3.9, multiply the time by 0.73.

The assumption that an amorphous oxide most plainly breaks is that of equal barriers. Let barrier $n$, between sites $n$ and $n+1$, be raised by $\delta_nk_BT$, with equal site energies. Then $k_{+,n}=k_0e^{u/2-\delta_n}$. The backward hop from $n$ crosses barrier $n-1$, so $k_{-,n}=r\,k_{+,n-1}$. The recursion of the first derivation becomes

$$k_{+,n}\tau_n=1+r\,k_{+,n-1}\tau_{n-1}.$$

The product $k_{+,n}\tau_n$ is therefore the same as without disorder, and $\tau_n$ is multiplied by $e^{\delta_n}$. For independent Gaussian $\delta_n$ with mean zero and standard deviation $s$, the average of this factor is $e^{s^2/2}$. The mean time is multiplied by it for every $N$, and the crossover in the mean stays in place. A rough spread of 0.05 eV gives $s=1.93$ and a factor of 6.5, or about 4900 s; the median over sampled paths of 40 hops is raised about 5 times. Unlike the mean factor, the median factor depends on the path length and is smaller for short paths. These factors belong to a single file of sites. In three dimensions an ion can go round high barriers and use low ones, so the factor is smaller and can even fall below one: the same spread of barriers may then shorten the crossing. This holds for equal site energies only. If instead the sites are deepened by $\delta k_BT$ below equal barrier tops, the direction probabilities are unchanged and each wait is multiplied by $e^{\delta}$, so the mean time is raised by $e^{s^2/2}$ in any dimension. An amorphous oxide has both kinds of disorder.

Temperature of use matters more: at 85 °C the same model gives 5.7 s. Other ions matter too. A sheet of $2.2\times10^{11}$ ions per cm², about one per square of side 21.5 nm, makes the laterally averaged field jump by 0.1 MV/cm across it. With the electrodes at fixed voltage the jump is shared between the two sides: for a sheet at the wall, $10/22$ of it, or 0.045 MV/cm, falls on the mobile layer, about half the applied field. The single-ion result thus describes sparse ions. The leading tunnelling correction raises the hop rate by about 11%, if the barrier top is as sharply curved as the attempt frequency suggests; for a copper ion on a smooth cosine barrier of this height and hop length it is below 1%. The field is about 1% of a rough breakdown field of 10 MV/cm.

## What each derivation assumes

Both derivations assume hops between neighbours, a steady field and an ion that moves independently of others. Both also assume that a hop leaves no memory. If the surrounding oxide relaxes slowly, so that an ion which has just hopped is more likely to hop straight back, neither recursion holds as written.

They differ in what they ask of the waiting times. The first uses only the mean wait at each site and the probabilities of the next direction, with the clock restarted at each arrival. Waits need not be exponentially distributed: the same $T_N$ follows if the mean waits are $1/(k_++k_-)$ inside and $1/k_+$ at the wall, and the direction probabilities are unchanged. The second starts from rate equations with constant coefficients, which means exponential waits.

In return, the second gives the residence time at each site, and so shows where the ion is likely to be found during the crossing. It also describes a steady supply: if independent ions enter at site 0 at a rate $R$, the mean steady number at site $n$ is $RG_n$, and the layer holds $RT_N$ ions on average. The first gives the passage time between intermediate sites directly, as a partial sum of the $\tau_n$, which is what made the displaced wall easy to treat.

If hops can skip sites, the ion need not visit each one, and the sum over $\tau_n$ fails. The identity $T_N=\sum_nG_n$ survives, since it uses only the survival probability, but the current balance must then count every hop that crosses a given link. The remaining numerical values are in the numerical output.

## Values computed for the example and the checks

```
Largest formula error in tests: 2.5e-12
Survival integral, N=5, u=0.7: k0*T = 5.659953
Closed form, same case: k0*T = 5.659953
Local exponent 3/2 at N*u = 2.1491
Scaling function at N*u=2: 0.2838
Time / either asymptote at N*u=2: 0.5677
Largest doubling exponent, u=0.001: 1.963
Largest doubling exponent, u=4: 1.013
Temperature: 300 K; kB*T = 0.02585 eV
Hop length: 0.3 nm; barrier: 0.8 eV
Attempt frequency: 1.0e+13 1/s
Field: 0.1 MV/cm; hops N = 40
Mobile layer: 12.0 nm; liner: 10.0 nm
Voltage over mobile layer: 0.120 V
Voltage over both layers: 0.220 V
Unbiased hop rate k0: 0.3636 1/s
Forward rate: 0.3853 1/s; backward: 0.3431 1/s
Diffusion coefficient: 3.272e-16 cm2/s
Low-field mobility: 1.266e-14 cm2/Vs
Bias per hop u: 0.11605; N*u = 4.6418
Continuum crossover 2/u: 17.23 hops
Lattice crossing: 16.22 hops
Crossover length 2kT/(eE): 5.17 nm
Crossover voltage 2kT/e: 51.70 mV
Film passage time: 756.9 s = 12.61 min
Drift term: 947.5 s
Subtracted term: 190.7 s
N | T (s) | unbiased (s) | drift line (s) | exponent N to 2N
1 | 2.60 | 2.75 | 23.69 | 1.531
2 | 7.50 | 8.25 | 47.38 | 1.633
5 | 33.69 | 41.26 | 118.44 | 1.636
10 | 104.69 | 151.28 | 236.89 | 1.520
20 | 300.16 | 577.60 | 473.77 | 1.334
40 | 756.88 | 2255.39 | 947.54 | 1.170
80 | 1702.58 | 8911.56 | 1895.08 | 1.079
160 | 3597.64 | 35426.18 | 3790.16 | 1.038
320 | 7387.81 | 141264.65 | 7580.32 | 1.019
Field (MV/cm) | u | T for N=40 (s)
0.0 | 0.00000 | 2255
0.01 | 0.01160 | 1940
0.1 | 0.11605 | 756.9
1.0 | 1.16045 | 88.67
Image forces: time factor 0.726
Image energy 0.3 nm from metal: -0.308 eV
Barrier spread: 0.05 eV = 1.934 kB*T
Disorder: mean time factor 6.49
Disorder: sampled median factor 5.1
At 358.15 K: T = 5.66 s, u = 0.0972
Barrier +0.1 eV: time factor 47.9
Ion sheet giving a field step of 0.1 MV/cm: 2.16e+11 /cm2
Tunnelling: Wigner rate factor 1.107
Field / rough breakdown field (10 MV/cm): 0.010
```
